# Where outgoing SiO meets incoming oxygen in silica on silicon

A flat silica film of thickness $L$ lies on silicon. Its outer face is in contact with oxygen gas. At high temperature the silicon attacks the silica above it,

$$\mathrm{Si+SiO_2\rightarrow 2\,SiO},$$

and the SiO dissolves in the film and diffuses outward. Dissolved O$_2$ diffuses inward. Where they meet, they form new silica:

$$\mathrm{2\,SiO+O_2\rightarrow 2\,SiO_2}.$$

Let $x$ be the distance from the silicon, and let $S(x)$ and $O(x)$ be the numbers of dissolved SiO and O$_2$ molecules per volume. Local equilibrium fixes $S(0)=C_S$ at the silicon and $O(L)=C_O$ at the gas. The diffusivities $D_S$ and $D_O$ are constant, both species are neutral and dilute, and no other process consumes them. Define the permeation strengths

$$P_S=D_SC_S,\qquad P_O=D_OC_O .$$

If solubility is proportional to pressure, each strength is a permeability per unit pressure times a pressure: the applied pressure for O$_2$, and for SiO the pressure in equilibrium with silicon and silica. The permeabilities alone, without these pressures, do not determine the answer. The algebra contains neither $\hbar$ nor the electron charge, so it reads the same in atomic units as in any other consistent units.

## (a) The front for an instantaneous reaction

**Treat $L$ as fixed and the reaction as instantaneous. Find the position $x_f$ of the reaction front.**

*Solution.* An instantaneous reaction forbids coexistence: $SO=0$ everywhere. SiO therefore occupies $0<x<x_f$, and O$_2$ occupies $x_f<x<L$. A jump in either concentration would drive an infinite diffusive flux, so both are continuous and vanish at the front.

Within each region nothing reacts, so the steady diffusion equations are $S''=0$ and $O''=0$. The straight lines that meet the boundary values are

$$S=C_S\left(1-\frac{x}{x_f}\right),\qquad O=C_O\,\frac{x-x_f}{L-x_f}.$$

The SiO flux $-D_SS'$ is positive, hence outward. The O$_2$ flux $-D_OO'$ is negative, hence inward. Their magnitudes are

$$J_S=\frac{P_S}{x_f},\qquad J_O=\frac{P_O}{L-x_f}.$$

Nothing accumulates at a steady front, and each O$_2$ consumes two SiO, so $J_S=2J_O$:

$$\frac{P_S}{x_f}=\frac{2P_O}{L-x_f}
\;\Rightarrow\; P_SL-P_Sx_f=2P_Ox_f .$$

Collecting the terms in $x_f$ gives

$$\boxed{\;x_f=\varphi L,\qquad \varphi=\frac{P_S}{P_S+2P_O}\;}$$

The solution is unique, because $J_S/J_O$ falls steadily from infinity to zero as $x_f$ runs from $0$ to $L$. The front also tends to return if displaced. Moved outward, it receives less SiO and more O$_2$; the surplus O$_2$ passes inward and consumes SiO nearer the silicon.

The front is at mid-film when $P_S=2P_O$, not when the strengths are equal. For $P_O\gg P_S$ it lies close to the silicon, at $x_f\simeq P_SL/(2P_O)$. For $P_O\ll P_S$ it approaches the gas, provided that the gas can still deliver the flux $J_O$ and hold $O(L)$ at $C_O$. With no oxygen at all, SiO simply escapes.

## (b) What a finite reaction rate changes

**Let O$_2$ capture SiO at the rate $kSO$ per volume, and let the oxygen atom left over take a second SiO at once. Show what remains of the result in (a).**

*Solution.* Each capture removes one O$_2$ and two SiO, so

$$D_SS''=2kSO,\qquad D_OO''=kSO .$$

Set $u=D_SS$ and $v=2D_OO$. Then

$$u''=v''=2k\,\frac{u}{D_S}\,\frac{v}{2D_O}=Kuv,\qquad K=\frac{k}{D_SD_O}.$$

The two species now overlap, so two more boundary conditions are needed. Let SiO that reaches the gas escape, $u(L)=0$, and let O$_2$ that reaches the silicon be consumed, $v(0)=0$. The difference $Z=u-v$ obeys $Z''=0$, with $Z(0)=P_S$ and $Z(L)=-2P_O$. Thus, for any $k$,

$$Z=P_S-(P_S+2P_O)\frac{x}{L},$$

which vanishes at $x=\varphi L$.

This zero becomes the front as $k\to\infty$. Since $v\ge0$, we have $u\ge Z$, with equality at $x=0$, so $u'(0)\ge Z'(0)$. Since $u\ge0$ falls to zero at $L$, also $u'(L)\le0$. Integrating $u''=Kuv$ over the film gives

$$K\int_0^L uv\,dx=u'(L)-u'(0)\le\frac{P_S+2P_O}{L}.$$

The right side does not depend on $K$, so the integral of $uv$ vanishes as $K\to\infty$. The slopes of $u$ and $v$ stay bounded, so $uv$ cannot survive as an ever narrower spike of finite height. The overlap disappears, leaving $u=Z$ where $Z>0$ and $v=-Z$ where $Z<0$. These are the profiles of part (a).

The mean position of the reaction is also informative. Integration by parts gives

$$\int_0^L xu''\,dx=Lu'(L)-u(L)+u(0)=Lu'(L)+P_S .$$

If negligible SiO escapes, $u'(L)\simeq0$. If negligible O$_2$ reaches the silicon, $v'(0)\simeq0$ and $u'(0)\simeq Z'(0)$. Then

$$\bar x=\frac{\int xu''dx}{\int u''dx}\simeq\frac{P_S}{(P_S+2P_O)/L}=x_f .$$

Under these two conditions a finite rate broadens the reaction zone without moving its mean.

## (c) The width of the front and its disappearance

**Find how the width of the zone depends on $k$, and when the front ceases to be separate from the silicon.**

*Solution.* Write $z=x-x_f$. The slope of $Z$ is $-(P_S+2P_O)/L=-P_S/x_f=-J_S$, where $J_S$ is the flux of part (a). Hence $Z=-J_Sz$ and $v=u+J_Sz$, so

$$u''=Ku(u+J_Sz).$$

Let $z=\delta\zeta$ and $u=J_S\delta\,U(\zeta)$. The left side becomes $(J_S/\delta)U''$ and the right side $KJ_S^2\delta^2U(U+\zeta)$. All parameters cancel if $KJ_S\delta^3=1$:

$$\delta=\left(\frac{D_SD_O}{kJ_S}\right)^{1/3},\qquad U''=U(U+\zeta).$$

The width falls only as the cube root of the rate constant. The sharp picture needs $\delta\ll x_f$ and $\delta\ll L-x_f$. Inserting $J_S=P_S/x_f$ gives

$$\delta^3=\lambda^2x_f,\qquad \lambda=\sqrt{\frac{D_O}{kC_S}},\qquad \frac{\delta}{x_f}=\left(\frac{\lambda}{x_f}\right)^{2/3}.$$

When $x_f$ is comparable with $\lambda$ or smaller, the zone touches the silicon and O$_2$ gets through.

Diffusion limits how large $k$ can be. Suppose that every pair reacts on coming within a distance $a$. The relative diffusivity is $D=D_S+D_O$. Around one molecule, the steady concentration of partners is $n(1-a/r)$, where $n$ is its distant value. The inflow through a sphere is $4\pi r^2D\,(na/r^2)=4\pi aDn$, so

$$k=4\pi a(D_S+D_O).$$

If $D_O\gg D_S$, then $\lambda\simeq(4\pi aC_S)^{-1/2}$. In this model even the fastest reaction leaves a finite width, $\delta=(\lambda^2x_f)^{1/3}\simeq[x_f/(4\pi aC_S)]^{1/3}$.

## (d) Growth of the film

**The reaction makes silica, so $L$ changes. Find the growth law and judge the steady approximation.**

*Solution.* Let $N$ be the number of SiO$_2$ units per volume. Releasing the flux $J_S$ consumes $J_S/2$ units of silica per area and time at the silicon. The front makes $J_S$ units. The net gain is $J_S/2=J_O$, so with $J_S=(P_S+2P_O)/L$

$$N\frac{dL}{dt}=\frac{P_S+2P_O}{2L},\qquad
\frac{d(L^2)}{dt}=B=\frac{P_S+2P_O}{N}.$$

If O$_2$ alone crossed the whole film, its flux would be $P_O/L$ and the constant would be $2P_O/N$. At fixed $P_O$ the ratio is

$$\frac{B}{2P_O/N}=1+\frac{P_S}{2P_O}=\frac{L}{L-x_f}.$$

Growth is faster because O$_2$ has to cross only the outer part of the film. The front keeps a steady fraction of the thickness, while its distance from the silicon grows with $L$.

To check the approximation, let the boundaries move. Take the inner oxide at rest, with coordinate $y$, and put the silicon interface, the front and the surface at $2a_i\sqrt t$, $2f\sqrt t$ and $2c\sqrt t$. With $\eta=y/(2\sqrt t)$, the equation $\partial_tS=D_S\partial_y^2S$ becomes $D_SS''=-2\eta S'$, where primes now mean $d/d\eta$. Thus $S'\propto e^{-\eta^2/D_S}$ and

$$S=C_S\frac{\operatorname{erf}(f/\sqrt{D_S})-\operatorname{erf}(\eta/\sqrt{D_S})}{\operatorname{erf}(f/\sqrt{D_S})-\operatorname{erf}(a_i/\sqrt{D_S})}.$$

New silica pushes the outer oxide outward as a block, together with the surface, at speed $c/\sqrt t$. In the frame of that block the same equation holds for O$_2$, so

$$O=C_O\left[1-\frac{\operatorname{erf}((c-\eta)/\sqrt{D_O})}{\operatorname{erf}((c-f)/\sqrt{D_O})}\right].$$

Let $F(\eta)=-D_SS'(\eta)/2$, which is the SiO flux times $\sqrt t$. Three balances fix $a_i$, $f$ and $c$:

$$F(a_i)-C_Sa_i=2Na_i,\qquad F(f)=Nc,\qquad F(f)=D_OO'(f).$$

The first counts SiO released at the moving silicon interface, the second the volume made at the front, and the third is the 2:1 stoichiometry.

For small $C_S/N$ and $C_O/N$ the profiles are straight and $F(a_i)=F(f)=P_S/[2(f-a_i)]$. The first two balances then give $c=2a_i$, hence $L=2a_i\sqrt t$. The third gives $P_S/(f-a_i)=2P_O/(c-f)$, which is the condition of part (a). With $f-a_i=\varphi a_i$, the first balance yields $4a_i^2=P_S/(\varphi N)=(P_S+2P_O)/N$, the same $B$ as above.

## (e) Slow release of SiO

**Suppose that the silicon supplies SiO at the net rate $k_i[C_S-S(0)]$ per area. How does the sharp front move?**

*Solution.* Let $\ell=D_S/k_i$, a length. Equating supply and flux gives $D_SS(0)=P_S-\ell J_S$. The linear profile gives $J_S=D_SS(0)/x_f$, so $J_Sx_f=P_S-\ell J_S$ and

$$J_S=\frac{P_S}{x_f+\ell}.$$

The condition $J_S=2J_O$ becomes $P_S(L-x_f)=2P_O(x_f+\ell)$. Dividing by $P_S+2P_O$ and using $1-\varphi=2P_O/(P_S+2P_O)$,

$$x_f=\varphi L-(1-\varphi)\ell=\varphi(L+\ell)-\ell .$$

Slow release acts as an extra thickness $\ell$ on the silicon side. A positive $x_f$ requires $L>\ell(1-\varphi)/\varphi$; in a thinner film the front is pinned at the silicon.

## (f) A thick film in low-pressure oxygen

**Evaluate the results for $L=1000$ nm, 1473 K and 0.50 Torr of dry oxygen. Use $D_S=50$ nm$^2$/s, $C_S=1.0\times10^{-3}$ nm$^{-3}$, $D_O=3.0\times10^6$ nm$^2$/s, $N=22$ nm$^{-3}$, $a=0.3$ nm, and an O$_2$ solubility of $5.0\times10^{-5}$ nm$^{-3}$ at one atmosphere (760 Torr).**

*Solution.* The dissolved oxygen concentration is

$$C_O=5.0\times10^{-5}\times\frac{0.50}{760}=3.29\times10^{-8}\ \mathrm{nm^{-3}}.$$

Hence $P_S=50\times10^{-3}=0.0500$ and $P_O=0.0987$, both in nm$^{-1}$s$^{-1}$, and

$$\varphi=\frac{0.0500}{0.0500+2(0.0987)}=0.202,\qquad x_f=202\ \mathrm{nm}\;(2020\ \text{Å}).$$

The fluxes are $J_S=0.0500/202=2.47\times10^{-4}$ and $J_O=0.0987/798=1.24\times10^{-4}$ nm$^{-2}$s$^{-1}$, in the ratio 2:1. The growth constant is $B=0.247/22=0.0112$ nm$^2$/s, 1.25 times the O$_2$-only value. The film grows at $B/(2L)$, or 0.020 nm/h. The diffusion time $x_f^2/D_S$ is about 820 s, during which $L$ changes by about 0.005 nm, so treating $L$ as fixed is justified for this value of $D_S$. For a film grown from zero thickness under the same conditions, with the front taken as sharp at all times, the moving-boundary equations of part (d) change $\varphi$ by a relative $-1.0\times10^{-5}$ and $B$ by $-4.9\times10^{-6}$. These corrections grow with $C_S/N$.

With this division of $P_S$ into $D_S$ and $C_S$, the finite reaction rate matters more. The capture formula gives $k=1.13\times10^7$ nm$^3$/s, and then

$$\delta=\left[\frac{50\times3.0\times10^6}{1.13\times10^7\times2.47\times10^{-4}}\right]^{1/3}\mathrm{nm}=38\ \mathrm{nm}.$$

Numerical solution of the two equations in part (b) puts the mean of the reaction at 202.2 nm, but with a root-mean-square width of 52 nm, about a quarter of $x_f$. The formula locates the centre of a broad zone. Raising $k$ by factors of 8 and 64 reduces the width to 26 and 13 nm, as the cube-root law requires. These larger rates exceed the diffusion limit of part (c) and serve only to test the approach to a sharp front. At $64k$ the computed mean lies within 1 nm of $\varphi L$ at 0.1, 0.5 and 2 Torr. At the capture-limited $k$ and 2 Torr it lies at 65 nm instead of $\varphi L=60$ nm, because 8% of the O$_2$ reaches the silicon.

Only a fraction $2.9\times10^{-4}$ of the entering O$_2$ reaches the silicon. The reason is the form of the tail. Well inside the SiO region $u\simeq J_S|z|$, so $v''\simeq(|z|/\delta^3)v$. The decaying solution is an Airy function, which falls essentially as $\exp[-\tfrac23(|z|/\delta)^{3/2}]$. At the silicon $|z|/\delta=202/37.7=5.36$, and this factor is about $2.6\times10^{-4}$. The estimate omits the prefactor, so only the order of magnitude is meaningful.

For slow release, take a trial length $\ell=100$ nm; its real value is not known here. Then $x_f=0.2021\times1100-100=122$ nm, and the numerical solution with $64k$ gives the same value; at the capture-limited $k$ the mean lies at 127 nm. At this $\varphi$, even a sharp front is detached only in a film thicker than 395 nm. With the finite width much more is needed: at the capture-limited $k$, 39% of the O$_2$ still reaches the silicon at $L=400$ nm and 19% at 600 nm.

## (g) Pressure, uncertainty and real oxides

**When does the front exist, and how far can its computed position be trusted?**

*Solution.* First vary the oxygen pressure, holding the film, the temperature and the other parameters fixed. The front is at mid-film at 0.127 Torr. The detachment length is $\lambda=16$ nm, and $x_f$ shrinks to this value at 7.7 Torr. There, 43% of the entering O$_2$ already reaches the silicon. At one atmosphere the formula gives $x_f=0.17$ nm, less than an atomic spacing, and 97% of the O$_2$ reaches the silicon. The formal front then has no physical meaning, and the model reduces nearly to inward permeation of O$_2$.

The parameters are rough values meant for thermal silica on silicon. The SiO strength is the least certain, and its division into $D_S$ and $C_S$ is a model choice. With $P_O$ fixed, dividing $P_S$ by ten moves $x_f$ to 25 nm, and multiplying it by ten moves $x_f$ to 717 nm. The front at 25 nm is then not well separated from the silicon, whichever factor is reduced: $\lambda$ stays at 16 nm if the reduction comes from $D_S$, and rises to about 52 nm if it comes from $C_S$, because $\lambda\propto C_S^{-1/2}$.

Temperature enters through $P\propto e^{-E/k_BT}$, where $k_B$ is Boltzmann's constant. With rough activation energies of 6.0 eV for $P_S$ and 1.2 eV for $P_O$, an error of 10 K downward or upward changes $x_f$ from 202 nm to 164 or 246 nm. This is far larger than the correction for moving boundaries.

The example describes a thick film, made beforehand, that is annealed in dilute oxygen. In the model, growing it under these conditions would take $L^2/B\approx9\times10^7$ s, nearly three years. On bare silicon, low oxygen pressure at high temperature can instead remove silicon as SiO without forming a film; whether growth would start at 0.5 Torr and 1473 K is outside the model. The temperature is high for device processing, and the pressure is far below that of ordinary dry oxidation near one atmosphere. Gate oxides a few nanometres thick are thinner than $\lambda$, so with these parameters they cannot hold a separate front. This conclusion depends on the uncertain division of $P_S$: a larger $C_S$ at the same $P_S$ would shorten $\lambda$. So do several other results. With $C_S=0.8$ nm$^{-3}$ and $D_S=0.0625$ nm$^2$/s, the position $\varphi L$ is unchanged, but $\lambda=0.6$ nm, the root-mean-square width is 5.6 nm, and 71% rather than 97% of the O$_2$ reaches the silicon at one atmosphere. The time $x_f^2/D_S$ rises to $6.5\times10^5$ s, more than a week, and the moving boundaries change $\varphi$ by $-0.8\%$. Real silica may also exchange SiO with its network, which would alter the transport; the model leaves this out and its effect is not estimated here. The model also assumes a uniform, intact film, whereas real oxide annealed at high temperature and low oxygen pressure can decompose locally and open voids. Whether the film in this example would stay intact is not examined here. The position of 202 nm is therefore a result for the stated parameters, not a prediction for a particular wafer. The main computed values for the stated parameters are collected in the numerical output below.

## Computed values

```
temperature: 1473 K
oxide thickness L: 1000 nm
oxygen pressure: 0.50 Torr
SiO diffusivity D_S: 50.0 nm^2/s
SiO concentration C_S: 1.00e-03 nm^-3
O2 diffusivity D_O: 3.00e+06 nm^2/s
O2 concentration at 1 atm: 5.00e-05 nm^-3
O2 concentration C_O: 3.289e-08 nm^-3
SiO2 units per volume N: 22.0 nm^-3
P_S: 0.0500 nm^-1 s^-1
P_O: 0.0987 nm^-1 s^-1
front fraction x_f/L: 0.2021
front position x_f: 202.1 nm = 2021 angstrom
SiO flux: 2.474e-04 nm^-2 s^-1
O2 flux: 1.237e-04 nm^-2 s^-1
growth constant B: 0.01124 nm^2/s
growth rate dL/dt: 0.0202 nm/h
B over O2-only value: 1.2533
SiO diffusion time x_f^2/D_S: 817 s
pressure for mid-film front: 0.127 Torr
capture radius: 0.3 nm
capture rate constant k: 1.131e+07 nm^3/s
front width scale delta: 37.7 nm
computed rms reaction width: 51.9 nm
computed rate centroid: 202.2 nm
computed rate peak: 202.2 nm
rms width at 8 k: 26.01 nm
rms width at 64 k: 13.00 nm
O2 fraction reaching silicon: 2.91e-04
detachment length lambda: 16.3 nm
pressure where x_f = lambda: 7.65 Torr
O2 fraction at silicon, that pressure: 0.426
formal front position at 1 atm: 0.167 nm
O2 fraction at silicon, 1 atm: 0.966
moving-boundary change of x_f/L: -1.03e-05
moving-boundary change of B: -4.90e-06
trial release length ell: 100 nm
front with that ell, formula: 122.3 nm
front with that ell, computed: 122.3 nm
least thickness for detached front: 395 nm
activation energy of P_S: 6.0 eV
activation energy of P_O: 1.2 eV
front at 10 K lower: 163.6 nm
front at 10 K higher: 246.4 nm
front, P_S / 10: 24.7 nm
front, P_S * 10: 717.0 nm
```
